\section*{Why a Common Anion Does Not Guarantee a Small Valence Offset}

\section{The result}

Two compounds with the same anion can have clearly different valence maxima, even if the anion p level is the same in both. In a zinc-blende crystal the state at the valence maximum is not purely anion p: it also contains cation d. A filled cation d shell below the maximum pushes it up, and an empty d shell above pushes it down. The repulsion from the filled shells favours a higher maximum in HgTe than in CdTe, and in GaAs than in AlAs.

The common-anion rule argues that the maximum consists of anion p states, so that equal anions give nearly equal maxima. To test this inference, grant its premise: set the anion p level $\varepsilon_a$ to zero in both compounds. For compounds 1 and 2 the offset is then
\begin{equation}
\Delta E_v=E^{(2)}-E^{(1)},
\end{equation}
where $E$ is the valence maximum measured from the anion p level. A positive value means that compound 2 has the higher maximum. If interface charges or different crystal potentials shift all levels of compound 2 rigidly by $\Delta\varepsilon_a$, this amount is added to $\Delta E_v$. The common-anion premise sets it to zero.

\section{A counter-example: CdTe and HgTe}

\subsection{The states that mix}

Take an orthogonal tight-binding model with nearest-neighbour coupling between anion p orbitals and cation p and d orbitals. In the compounds considered here the valence maximum lies at $\Gamma$, and the model is used only at that point. There s orbitals do not couple to the p and d triplets, so they can be left out. Elsewhere in the Brillouin zone they do couple to the p states, and a model without them would not place the maximum at $\Gamma$. Spin--orbit coupling is also left out, so $E$ is the energy of a p-like triplet. In HgTe, too, ``valence maximum'' means this p-like edge. The on-site mixing of cation p and d that tetrahedral symmetry allows is left out of the model.

At $\Gamma$ all Bloch phases equal one, so each coupling is a plain sum over the four bonds of an anion. Their unit vectors $\mathbf u=(l,m,n)$, from anion to cation, are
\begin{equation}
\frac{(1,1,1)}{\sqrt3},\quad \frac{(1,-1,-1)}{\sqrt3},\quad
\frac{(-1,1,-1)}{\sqrt3},\quad \frac{(-1,-1,1)}{\sqrt3}.
\end{equation}
Half-turns about the $x$, $y$ and $z$ axes map this set onto itself. The half-turn about $x$ leaves $p_x$ and $d_{yz}$ unchanged but reverses $p_y$ and $p_z$. Hence $d_{yz}$ couples to $p_x$ alone among the anion p orbitals. The orbitals $d_{3z^2-r^2}$ and $d_{x^2-y^2}$ are unchanged by all three half-turns, while each p orbital is reversed by two of them, so these two d orbitals do not couple. The same argument shows that anion $p_x$ couples to cation $p_x$ but not to cation $p_y$ or $p_z$.

For the size of the $p_x$--$d_{yz}$ coupling, let $\mathbf e_1,\mathbf e_2$ be unit vectors perpendicular to $\mathbf u$ and to each other, and let $u,s,t$ be the coordinates along $\mathbf u,\mathbf e_1,\mathbf e_2$. Then
\begin{equation}
y=mu+e_{1y}s+e_{2y}t,\qquad z=nu+e_{1z}s+e_{2z}t .
\end{equation}
With a common normalization, $d_{yz}=\sqrt3\,yz$, $d_\sigma=\tfrac12(3u^2-r^2)$ and $d_{us}=\sqrt3\,us$. In the product $yz$ the coefficient of $u^2$ is $mn$, and those of $s^2$ and $t^2$ add up to $-mn$, because
\begin{equation}
mn+e_{1y}e_{1z}+e_{2y}e_{2z}=0 .
\end{equation}
The axially symmetric part of $yz$ is therefore $mn[u^2-(s^2+t^2)/2]=mn\,d_\sigma$, and $d_{yz}$ contains $\sqrt3\,mn\,d_\sigma$. It also contains $d_{us}$ with coefficient $me_{1z}+ne_{1y}$, and $d_{ut}$ with the same expression for $\mathbf e_2$. The remaining $\delta$ parts do not couple to p orbitals, by axial symmetry. Since $p_x$ has components $l,e_{1x},e_{2x}$ along the three axes, one bond gives
\begin{align}
\langle p_x|H|d_{yz}\rangle
&=\sqrt3\,lmn\,V_{pd\sigma}
+V_{pd\pi}\sum_{i=1}^{2}e_{ix}(me_{iz}+ne_{iy})\nonumber\\
&=\sqrt3\,lmn\,V_{pd\sigma}+V_{pd\pi}\,[m(-ln)+n(-lm)]\nonumber\\
&=lmn\,(\sqrt3\,V_{pd\sigma}-2V_{pd\pi}).
\end{align}
The second line uses $\sum_i e_{ix}e_{iz}=-ln$ and $\sum_i e_{ix}e_{iy}=-lm$. For all four bonds $lmn=1/(3\sqrt3)$, so the contributions add:
\begin{equation}
W=\frac43V_{pd\sigma}-\frac{8}{3\sqrt3}V_{pd\pi}.
\label{eq:W}
\end{equation}
For two p orbitals one bond gives $l^2V_{pp\sigma}+(1-l^2)V_{pp\pi}$. With $l^2=1/3$ the sum is
\begin{equation}
T=\frac43\,(V_{pp\sigma}+2V_{pp\pi}).
\label{eq:T}
\end{equation}

Let $c_a,c_c,c_d$ be the amplitudes on anion p, cation p and cation d, and let $\varepsilon_c,\varepsilon_d$ be the cation levels. Each triplet component obeys
\begin{align}
Ec_a&=Tc_c+Wc_d,\\
(E-\varepsilon_c)c_c&=Tc_a,\label{eq:cc}\\
(E-\varepsilon_d)c_d&=Wc_a.\label{eq:cd}
\end{align}
Inserting $c_c$ and $c_d$ into the first line and dividing by $c_a$ gives
\begin{equation}
E=\frac{T^2}{E-\varepsilon_c}+\frac{W^2}{E-\varepsilon_d}.
\label{eq:secular}
\end{equation}

\subsection{The numbers}

The comparison gives both compounds the same cation p level and p--p couplings, so that any offset comes from the d states. The chosen values are $\varepsilon_c=4.0$ eV, $V_{pp\sigma}=2.5$ eV, $V_{pp\pi}=-0.5$ eV, and for CdTe $V_{pd\sigma}=-0.6$ eV, $V_{pd\pi}=0.3$ eV. Equations \eqref{eq:T} and \eqref{eq:W} give
\begin{align}
T&=\tfrac43(2.5-1.0)=2.0\ \text{eV},\\
W_{\rm Cd}&=\tfrac43(-0.6)-\tfrac{8}{3\sqrt3}(0.3)=-1.26\ \text{eV}.
\end{align}

The d levels are taken from free atoms, calculated in the local density approximation (LDA) with the def2-TZVP basis, spherical, spin-restricted occupations and relativistic effective core potentials. Cd 4d lies at $-11.69$ eV, Hg 5d at $-10.06$ eV and Te 5p at $-6.10$ eV. Measured from Te 5p, using the unrounded values, the d levels are
\begin{equation}
\varepsilon_d({\rm Cd})=-5.60\ \text{eV},\qquad
\varepsilon_d({\rm Hg})=-3.97\ \text{eV}.
\end{equation}
The Hg shell is also wider, with a root-mean-square radius of 0.87 \AA\ against 0.76 \AA. Its summed overlap with four Te 5p shells, at a chosen bond length of 2.8 \AA\ for both, is larger by a factor $0.2230/0.1676=1.33$. If the coupling is taken as proportional to the overlap, $W_{\rm Hg}=1.33\,W_{\rm Cd}=-1.68$ eV.

Without d states, \eqref{eq:secular} becomes $E^2-\varepsilon_cE-T^2=0$. Its lower root is the bonding state that holds the valence electrons:
\begin{equation}
E_0=\frac{\varepsilon_c}{2}-\sqrt{\frac{\varepsilon_c^2}{4}+T^2}
=2-\sqrt8=-0.83\ \text{eV}.
\label{eq:E0}
\end{equation}
This value is common to both compounds: without d states the rule would hold perfectly here. With them, the edge is the root of \eqref{eq:secular} between $\varepsilon_d$ and $\varepsilon_c$, namely $E=-0.561$ eV for CdTe and $E=-0.203$ eV for HgTe. Inserting these values on the right-hand side confirms them:
\begin{align}
\text{CdTe:}\quad &\frac{4.00}{-4.561}+\frac{1.59}{5.04}=-0.877+0.316=-0.561\ \text{eV},\\
\text{HgTe:}\quad &\frac{4.00}{-4.203}+\frac{2.82}{3.76}=-0.952+0.749=-0.203\ \text{eV}.
\end{align}
The offset is
\begin{equation}
\Delta E_v=-0.203-(-0.561)=0.36\ \text{eV},
\end{equation}
with HgTe higher, although the anion level is identical by assumption. The d weight at the edge is 5\% in CdTe and 14\% in HgTe. A state can thus be mainly anion p and still have an energy that depends appreciably on the cation.

Changing the depth of the d level alone gives 0.11 eV, and changing the coupling alone gives 0.19 eV. Their sum, 0.30 eV, is less than 0.36 eV, because the two changes reinforce each other: to leading order the shift is a product of $W^2$ and an inverse energy separation, as shown below.

\section{The general statement}

Let two zinc-blende compounds have the same $\varepsilon_a=0$, $\varepsilon_c$ and $T\neq0$, and let $W\neq0$. Within the model above:

\begin{enumerate}
\item A filled d level with $\varepsilon_d<E_0$ raises the valence maximum above $E_0$. The rise grows with $|W|$ and as $\varepsilon_d$ comes closer from below.
\item An empty d level with $\varepsilon_d>E_0$ lowers the valence maximum below $E_0$.
\end{enumerate}

The offset therefore vanishes if the d-induced shifts of the two compounds are equal. Equality of the anions does not ensure this.

\subsection{Proof of the signs}

Write \eqref{eq:secular} as $F(E)=0$ with
\begin{equation}
F(E)=E-\frac{T^2}{E-\varepsilon_c}-\frac{W^2}{E-\varepsilon_d}.
\end{equation}
Between its poles $F$ increases, because
\begin{equation}
F'(E)=1+\frac{T^2}{(E-\varepsilon_c)^2}+\frac{W^2}{(E-\varepsilon_d)^2}>0 .
\end{equation}
At $E_0$ the first two terms of $F$ cancel by the definition of $E_0$, which leaves
\begin{equation}
F(E_0)=-\frac{W^2}{E_0-\varepsilon_d}.
\label{eq:FE0}
\end{equation}

\emph{Filled d shell.} The ten d electrons fill the lowest triplet and the two uncoupled d states, and six further electrons fill the middle triplet. The edge is thus the root in $(\varepsilon_d,\varepsilon_c)$. There $F$ rises from $-\infty$ to $+\infty$, so this root is unique. Equation \eqref{eq:FE0} gives $F(E_0)<0$, so the root lies above $E_0$.

\emph{Empty d shell.} Now the lowest triplet is the filled one, and the edge is the root below both $\varepsilon_c$ and $\varepsilon_d$. Equation \eqref{eq:FE0} gives $F(E_0)>0$, so the root lies below $E_0$.

For the trends in the filled case, differentiate $F(E)=0$ with respect to each parameter:
\begin{align}
\frac{\partial E}{\partial\varepsilon_d}
&=\frac{1}{F'(E)}\,\frac{W^2}{(E-\varepsilon_d)^2}>0,\\
\frac{\partial E}{\partial (W^2)}
&=\frac{1}{F'(E)}\,\frac{1}{E-\varepsilon_d}>0 .
\end{align}
A shallower d shell and a stronger coupling both raise the edge. Hg has both properties relative to Cd, which fixes the sign found above.

The amplitudes show the same physics. Equation \eqref{eq:cd} gives $c_d/c_a=W/(E-\varepsilon_d)$, so the p--d coupling energy in the edge state is
\begin{equation}
2Wc_ac_d=\frac{2W^2c_a^2}{E-\varepsilon_d}.
\end{equation}
It is positive for a d level below the edge, where the state is p--d antibonding, and negative for one above, where it is bonding. The sign of $W$ does not matter.

\subsection{How large the upward shift can be}

Let $\delta=E-E_0>0$ and $D=E_0-\varepsilon_d>0$. By \eqref{eq:cc}, the anion weight of the edge state without d states is
\begin{equation}
A=\frac{1}{1+T^2/(E_0-\varepsilon_c)^2}.
\end{equation}
Define $G(E)=E-T^2/(E-\varepsilon_c)$. Then $G(E_0)=0$ and $G'(E_0)=1/A$. Between $E_0$ and $\varepsilon_c$ the distance to $\varepsilon_c$ shrinks, so $G'\geq1/A$ and $G(E)\geq\delta/A$. The secular equation says $G(E)=W^2/(E-\varepsilon_d)=W^2/(D+\delta)$. Hence
\begin{equation}
\delta(D+\delta)\leq AW^2 .
\end{equation}
Solving this quadratic inequality, and then using $\sqrt{1+x}\leq1+x/2$, gives
\begin{equation}
\delta\leq\frac{-D+\sqrt{D^2+4AW^2}}{2}\leq\frac{AW^2}{D}.
\label{eq:bound}
\end{equation}
As the d shell becomes deeper at fixed $W$, the shift approaches the last expression, which is second-order perturbation theory. It vanishes as $1/D$. When the d level approaches $E_0$, the last expression diverges, while the middle one stays finite and tends to $\sqrt A\,|W|$.

In the example $A=0.854$. For CdTe the shift is 0.268 eV, against bounds of 0.270 and 0.285 eV. For HgTe it is 0.626 eV, against 0.638 and 0.767 eV. Perturbation theory thus overestimates the HgTe shift by about 23\% of its value, because the Hg d level is close enough for the denominator to change noticeably as the edge moves.

\section{The second case: AlAs and GaAs}

Here one cation has a filled d shell near its valence electrons and the other does not. In a nonrelativistic all-electron LDA calculation for the free atoms, again with the def2-TZVP basis, Ga 3d lies at $-20.08$ eV and As 4p at $-5.25$ eV, so $\varepsilon_d({\rm Ga})=-14.84$ eV from the unrounded values. To isolate the role of the d level, keep $\varepsilon_c$, $T$ and $W=-1.26$ eV from the CdTe example. The GaAs edge then rises by 0.096 eV, close to the perturbative value
\begin{equation}
\frac{AW^2}{D}=\frac{0.854\times1.59}{14.84-0.83}=0.097\ \text{eV}.
\end{equation}

For GaAs itself this rise is probably too large, because the Ga 3d shell is compact. At the GaAs bond length of 2.45 \AA\ its summed overlap with four As 4p shells is only about 0.6 times the Cd--Te value used above. If the coupling is again taken as proportional to the overlap, the rise shrinks by the square of this factor, to about 0.035 eV. The figures below keep the equal $W$.

Al has no filled d shell, but its empty d states lie above the edge. With a chosen level of 12 eV they lower the AlAs edge by 0.105 eV. The offset becomes
\begin{equation}
\Delta E_v=0.096+0.105=0.20\ \text{eV},
\end{equation}
with GaAs higher. This figure leaves out the empty d states of Ga, which also lie above the edge and lower it. To second order the shifts from different d levels add, so an empty Ga level with the same energy and coupling as the Al one would cancel most of the 0.105 eV and leave only the contribution of the filled shell, about 0.1 eV with the equal $W$ assumed here. In this example the two effects contribute about equally, but the division depends on the chosen Al level, on the assumption of equal $W$ and on this omission. The sign of each separate shift does not, as long as the levels stay on their respective sides of $E_0$. The sign of the offset is less secure: if the empty Ga level lies at the same energy as the Al one but couples 1.5 times as strongly, AlAs comes out higher by 0.03 eV.

\section{What the numbers do and do not show}

Measured offsets are roughly a few tenths of an eV for CdTe--HgTe and about half an eV for AlAs--GaAs. The values 0.36 and 0.20 eV have the right sign and order of magnitude, but the couplings are chosen, so the model neither predicts these offsets nor shows that d repulsion is their main cause. For AlAs--GaAs the agreement is fragile. With the smaller Ga 3d coupling and an empty Ga level like the Al one, the model offset falls to about 0.035 eV, far below the measured value, and it is about zero if that empty level couples 1.15 times as strongly as the Al one. Four limits matter.

First, the cation p levels need not be equal. Raising $\varepsilon_c$ by 0.5 eV raises $E_0$ by 0.07 eV, because the edge state also contains cation p. Such a difference can add to the d repulsion or oppose it. Different bond lengths would likewise change $T$; both pairs are nearly lattice matched, which makes them suitable for isolating the d states.

Second, a rigid shift $\Delta\varepsilon_a$ from charge transfer or interface dipoles adds directly to the offset. If it happened to cancel the difference in d repulsion, the offset would be small, but the common anion alone would not be the reason.

Third, the d levels are uncertain. LDA eigenvalues are not electron removal energies, free-atom levels shift in a crystal, and the finite basis adds errors of order 0.1 eV. The empty d states of Cd and Hg, left out above, lower both edges and change the offset if their shifts differ. Hartree--Fock puts Cd 4d at $-19.6$ eV and Hg 5d at $-16.4$ eV, far below the LDA values, but with the same order. If the d levels lie deeper relative to the anion p level than assumed here, the upward shifts are smaller. For example, d levels at $-10.5$ eV for Cd and $-8.0$ eV for Hg, with unchanged couplings, reduce the CdTe--HgTe offset from 0.36 to 0.18 eV. Spin--orbit splitting must also be included before a quantitative comparison with measured edges.

Fourth, the argument depends on the crystal structure. In rock salt each ion has six neighbours in opposite pairs. Reversing $\mathbf u$ changes the sign of a p--d coupling, because p orbitals are odd and d orbitals even under inversion. The two members of each pair therefore cancel at $\Gamma$, and $W=0$. At a general point away from $\Gamma$ the Bloch phases of opposite neighbours differ, and the cancellation is no longer guaranteed. At the X point they are equal again, and the coupling vanishes there too. In zinc blende no bond has an opposite partner, and this missing inversion symmetry lets the cation d shell move the valence maximum at $\Gamma$.

The numerical output below lists the atomic levels, couplings, shifts and bounds.

\section*{Numbers as computed}
\begin{verbatim}
LDA level Cd 4d: -11.694 eV
LDA level Hg 5d: -10.063 eV
LDA level Te 5p: -6.097 eV
LDA level Ga 3d: -20.082 eV
LDA level As 4p: -5.245 eV
Hartree-Fock level Cd 4d: -19.589 eV
Hartree-Fock level Hg 5d: -16.437 eV
rms radius Cd 4d: 0.757 angstrom
rms radius Hg 5d: 0.873 angstrom
chosen bond length for overlaps: 2.8 angstrom
summed overlap Cd 4d - Te 5p: 0.1676
summed overlap Hg 5d - Te 5p: 0.2230
overlap ratio Hg/Cd: 1.331
model cation p level: 4.0 eV
model V_pp sigma: 2.5 eV
model V_pp pi: -0.5 eV
model V_pd sigma: -0.6 eV
model V_pd pi: 0.3 eV
model empty Al d level: 12.0 eV
coupling T: 2.000 eV
coupling W (Cd, Ga, Al): -1.262 eV
coupling W (Hg): -1.679 eV
edge without d states E0: -0.828 eV
anion weight A without d states: 0.854
CdTe d level from anion p: -5.598 eV
CdTe edge E: -0.561 eV
CdTe upward shift: 0.268 eV
CdTe two-level bound: 0.270 eV
CdTe perturbative bound: 0.285 eV
CdTe d weight at edge: 0.050
HgTe d level from anion p: -3.966 eV
HgTe edge E: -0.203 eV
HgTe upward shift: 0.626 eV
HgTe two-level bound: 0.638 eV
HgTe perturbative bound: 0.767 eV
HgTe d weight at edge: 0.140
GaAs d level from anion p: -14.837 eV
GaAs edge E: -0.732 eV
GaAs upward shift: 0.096 eV
GaAs two-level bound: 0.096 eV
GaAs perturbative bound: 0.097 eV
GaAs d weight at edge: 0.007
AlAs edge E with empty d: -0.934 eV
AlAs shift from empty d: -0.105 eV
CdTe-HgTe offset, depth alone: 0.114 eV
CdTe-HgTe offset, coupling alone: 0.186 eV
CdTe-HgTe offset, both: 0.358 eV
AlAs-GaAs offset, Al without d: 0.096 eV
AlAs-GaAs offset, Al with empty d: 0.201 eV
E0 change for cation p level +0.5 eV: 0.068 eV
\end{verbatim}
